**Bruggeman threshold for spherical grains in three dimensions**

For a volume fraction f of good grains with conductivity σ_c, mixed with poor grains of conductivity σ_i, Bruggeman effective-medium theory predicts that the effective conductivity σ_e tends to σ_c(3f−1)/2 above f = 1/3 and to zero at or below it as σ_i → 0⁺. The program integrates the radial Laplace equation for one sphere and asserts that the inner field agrees with the derived factor. It asserts that the closed formula for σ_e agrees with a numerical root of the averaged-field condition, and that σ_e varies as σ_i to the power 1, 1/2 and 0 below, at and above the threshold. For perfectly insulating grains it finds no conducting solution at f = 0.33 and one at f = 0.34. It also solves Kirchhoff's equations on random cubic networks, whose effective-medium equation has the same form. For these networks the output shows close agreement at a good-bond fraction of 0.70, which does not establish the same accuracy for random mixtures of grains. At 0.30, with a poor-to-good conductance ratio of 10⁻⁴, the networks conduct about twenty times better than the theory predicts, so one third is the threshold of the approximation and not a universal percolation threshold.

## Check in Python

```python
"""
Result under test: Bruggeman effective-medium theory for spherical grains in 3D.
For good grains (fraction f, conductivity sigma_c) and poor grains (fraction 1-f,
conductivity sigma_i), the effective conductivity sigma_e tends, as sigma_i -> 0+,
to sigma_c*(3f-1)/2 for f > 1/3 and to zero for f <= 1/3.
Independent roads: numerical integration of the one-sphere problem, root finding
on the averaged-field condition, and Kirchhoff solutions of random cubic networks
whose effective-medium equation has the same form.
Conductivities are in S/m; network conductances are relative to a good bond.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy import sparse


def sphere_factor(sigma, medium):
    """Derived ratio of inner field to far field."""
    return 3 * medium / (sigma + 2 * medium)


def sphere_factor_numeric(sigma, medium):
    """Integrate the dipolar radial Laplace equation through a unit sphere."""
    def rhs(r, y):
        return [y[1], -2 * y[1] / r + 2 * y[0] / r**2]
    options = dict(rtol=1e-10, atol=1e-13)
    inner = solve_ivp(rhs, (0.01, 1.0), [0.01, 1.0], **options).y[:, -1]
    start = [inner[0], inner[1] * sigma / medium]  # continuous normal current
    radius = 4.0
    outer = solve_ivp(rhs, (1.0, radius), start, **options).y[:, -1]
    far_field = (outer[1] + 2 * outer[0] / radius) / 3  # removes the dipole part
    return inner[1] / far_field


def closed_form(f, good, poor):
    b = (3 * f - 1) * good + (2 - 3 * f) * poor
    root = np.sqrt(b * b + 8 * good * poor)
    if b >= 0:
        return (b + root) / 4
    return 2 * good * poor / (root - b)  # same root, without cancellation


def field_condition_root(f, good, poor):
    """Solve 'average grain field = far field' for the medium."""
    def excess(log_s):
        s = np.exp(log_s)
        return (f * sphere_factor(good, s)
                + (1 - f) * sphere_factor(poor, s) - 1)
    return np.exp(brentq(excess, np.log(poor) - 1, np.log(good) + 1,
                         xtol=1e-13, rtol=1e-13))


# ---------- one sphere ----------
for sigma in (0.0, 0.2, 1.0, 7.0, 100.0):
    assert abs(sphere_factor_numeric(sigma, 1.3)
               - sphere_factor(sigma, 1.3)) < 1e-6

# ---------- effective conductivity of the worked example ----------
sigma_c, sigma_i = 1.0e4, 1.0
fractions = [0.10, 0.20, 0.30, 1 / 3, 0.40, 0.50, 0.70]
print(f"good-grain conductivity: {sigma_c:.1f} S/m")
print(f"poor-grain conductivity: {sigma_i:.1f} S/m")
print("f | sigma_e (S/m) | sigma_e for ideal insulator (S/m)")
for f in fractions:
    value = closed_form(f, sigma_c, sigma_i)
    assert abs(value / field_condition_root(f, sigma_c, sigma_i) - 1) < 1e-8
    ideal = max(0.0, sigma_c * (3 * f - 1) / 2)
    print(f"{f:.4f} | {value:.3f} | {ideal:.3f}")

# Field and current averages at f = 0.5, with numerically integrated fields
f = 0.5
medium = closed_form(f, sigma_c, sigma_i)
field_c = sphere_factor_numeric(sigma_c, medium)
field_i = sphere_factor_numeric(sigma_i, medium)
mean_field = f * field_c + (1 - f) * field_i
mean_current = f * sigma_c * field_c + (1 - f) * sigma_i * field_i
assert abs(mean_field - 1) < 1e-6
assert abs(mean_current / medium - 1) < 1e-5
print(f"f=0.5: field in good grain / far field: {field_c:.4f}")
print(f"f=0.5: field in poor grain / far field: {field_i:.4f}")
print(f"f=0.5: average field / far field: {mean_field:.4f}")
print(f"f=0.5: average current / far field: {mean_current:.2f} S/m")

# ---------- perfectly insulating grains: does a conducting solution exist? ----------
trial = np.logspace(-8, 2, 2001)
for f, expected in ((0.20, False), (0.33, False), (0.34, True), (0.60, True)):
    excess = (f * sphere_factor(1.0, trial)
              + (1 - f) * sphere_factor(0.0, trial) - 1)
    has_root = bool(excess.min() < 0 < excess.max())
    assert has_root == expected
    print(f"ideal insulator, f={f:.2f}: conducting solution exists: {has_root}")

# ---------- approach to the insulating limit ----------
leak_low, leak_high = 1e-12, 1e-10
limits = ((0.20, leak_low / (1 - 3 * 0.20), 1.0),
          (1 / 3, np.sqrt(leak_low / 2), 0.5),
          (0.50, (3 * 0.50 - 1) / 2, 0.0))
for f, predicted, power in limits:
    low = field_condition_root(f, 1.0, leak_low)
    high = field_condition_root(f, 1.0, leak_high)
    slope = np.log(high / low) / np.log(leak_high / leak_low)
    assert abs(low / predicted - 1) < 1e-5
    assert abs(slope - power) < 1e-4
    print(f"f={f:.4f}: power of sigma_i in sigma_e: {abs(slope):.4f}")

half_width = np.sqrt(8 * sigma_i / sigma_c) / 3
f_edge = 1 / 3 + half_width
edge_ratio = (field_condition_root(f_edge, sigma_c, sigma_i)
              / (sigma_c * (3 * f_edge - 1) / 2))
# Tolerance covers the neglected term of relative order sqrt(sigma_i/sigma_c)
assert abs(edge_ratio - (1 + np.sqrt(2)) / 2) < 0.01
print(f"crossover half-width in f: {half_width:.5f}")
print(f"sigma_e / ideal value at upper crossover edge: {edge_ratio:.4f}")

# ---------- periodic simple cubic resistor network ----------
side = 18
nodes = side**3
index = np.arange(nodes).reshape(side, side, side)
tail = np.tile(index.ravel(), 3)
head = np.concatenate([np.roll(index, -1, axis=a).ravel() for a in range(3)])
bonds = np.arange(3 * nodes)
difference = sparse.csr_matrix(
    (np.concatenate([np.ones(3 * nodes), -np.ones(3 * nodes)]),
     (np.concatenate([bonds, bonds]), np.concatenate([tail, head]))),
    shape=(3 * nodes, nodes))
applied = np.zeros(3 * nodes)
applied[:nodes] = 1.0  # unit mean voltage drop along each x bond


def solve_network(g):
    """Kirchhoff solution by preconditioned conjugate gradients."""
    matrix = (difference.T @ sparse.diags(g) @ difference).tocsr()
    source = -(difference.T @ (g * applied))
    inverse_diagonal = 1 / matrix.diagonal()
    phi = np.zeros(nodes)
    residual = source.copy()
    z = inverse_diagonal * residual
    direction = z.copy()
    rz = residual @ z
    target = 1e-8 * np.linalg.norm(source)
    converged = False
    for _ in range(30000):
        image = matrix @ direction
        step = rz / (direction @ image)
        phi += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < target:
            converged = True
            break
        z = inverse_diagonal * residual
        rz_new = residual @ z
        direction = z + (rz_new / rz) * direction
        rz = rz_new
    assert converged
    voltage = applied + difference @ phi
    conductivity = (g * voltage) @ applied / nodes
    dissipation = (g * voltage) @ voltage / nodes
    assert abs(dissipation / conductivity - 1) < 1e-4
    return conductivity, voltage


# One replaced bond in a uniform lattice; tolerance covers periodic images
for replaced in (0.0, 10.0):
    g = np.ones(3 * nodes)
    g[0] = replaced
    bond_voltage = solve_network(g)[1][0]
    assert abs(bond_voltage - sphere_factor(replaced, 1.0)) < 1e-3
    print(f"replaced bond g={replaced:.0f}: voltage factor {bond_voltage:.4f}")


def network_sample(p, leak, seed):
    rng = np.random.default_rng(seed)
    g = np.full(3 * nodes, leak)
    g[rng.permutation(3 * nodes)[:round(p * 3 * nodes)]] = 1.0
    return solve_network(g)[0]


leak = sigma_i / sigma_c
seeds = range(4)
print(f"network: {side} nodes per side, {len(seeds)} samples")
print("good-bond fraction | leak ratio | network mean | std. error | theory")
means, theories = {}, {}
for p, g_poor in ((0.70, leak), (0.30, leak), (0.30, leak / 10)):
    values = np.array([network_sample(p, g_poor, seed) for seed in seeds])
    error = values.std(ddof=1) / np.sqrt(len(values))
    means[p, g_poor] = values.mean()
    theories[p, g_poor] = closed_form(p, 1.0, g_poor)
    print(f"{p:.2f} | {g_poor:.0e} | {values.mean():.5f} | {error:.5f} | "
          f"{theories[p, g_poor]:.5f}")

# At p = 0.70 the approximation is good for this bond network; grain mixtures are
# not tested (tolerance covers statistical and model error)
assert abs(means[0.70, leak] - theories[0.70, leak]) < 0.02
# Just below one third the real network conducts through connected good bonds
assert means[0.30, leak] > 3 * theories[0.30, leak]
network_drop = means[0.30, leak / 10] / means[0.30, leak]
theory_drop = theories[0.30, leak / 10] / theories[0.30, leak]
assert network_drop > 0.5 and theory_drop < 0.2
print(f"fraction 0.30, leakage cut tenfold: network keeps {network_drop:.3f}")
print(f"fraction 0.30, leakage cut tenfold: theory keeps {theory_drop:.3f}")

print("checks complete")
```

Output:

```
good-grain conductivity: 10000.0 S/m
poor-grain conductivity: 1.0 S/m
f | sigma_e (S/m) | sigma_e for ideal insulator (S/m)
0.1000 | 1.428 | 0.000
0.2000 | 2.498 | 0.000
0.3000 | 9.818 | 0.000
0.3333 | 70.961 | 0.000
0.4000 | 1005.373 | 1000.000
0.5000 | 2502.248 | 2500.000
0.7000 | 5500.859 | 5500.000
f=0.5: field in good grain / far field: 0.5003
f=0.5: field in poor grain / far field: 1.4997
f=0.5: average field / far field: 1.0000
f=0.5: average current / far field: 2502.25 S/m
ideal insulator, f=0.20: conducting solution exists: False
ideal insulator, f=0.33: conducting solution exists: False
ideal insulator, f=0.34: conducting solution exists: True
ideal insulator, f=0.60: conducting solution exists: True
f=0.2000: power of sigma_i in sigma_e: 1.0000
f=0.3333: power of sigma_i in sigma_e: 0.5000
f=0.5000: power of sigma_i in sigma_e: 0.0000
crossover half-width in f: 0.00943
sigma_e / ideal value at upper crossover edge: 1.2100
replaced bond g=0: voltage factor 1.4999
replaced bond g=10: voltage factor 0.2500
network: 18 nodes per side, 4 samples
good-bond fraction | leak ratio | network mean | std. error | theory
0.70 | 1e-04 | 0.54806 | 0.00431 | 0.55009
0.30 | 1e-04 | 0.01959 | 0.00165 | 0.00098
0.30 | 1e-05 | 0.01867 | 0.00168 | 0.00010
fraction 0.30, leakage cut tenfold: network keeps 0.953
fraction 0.30, leakage cut tenfold: theory keeps 0.102
checks complete
```
